# The Chandezon Eigenproblem for a Smooth Grating, Derived in Two Ways: verification in Python

```python
"""Chandezon eigenproblem for a smooth one-dimensional grating y = a(x).

Result under test: in u = x, v = y - a(x), fields exp(i*lam*v) obey
    lam (F, G) = [[D al, C], [eps - al C al, al D]] (F, G)
with F = E_z (TE) or H_z (TM), i*G = dF/dy - a' dF/dx, al = diag(alpha_n),
C and D the Toeplitz matrices of 1/(1+a'^2) and a'/(1+a'^2).
Its exact eigenvalues are +-beta_m = +-sqrt(eps - alpha_m^2).
Wavevectors are in units of k0 = 2 pi / wavelength; lengths in nm.
Time factor exp(-i omega t); air above, substrate below.
"""
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.special import j0

PERIOD, DEPTH, WAVELENGTH, ANGLE = 600.0, 80.0, 633.0, 25.0
INDEX = 3.88
K0 = 2 * np.pi / WAVELENGTH
KG = 2 * np.pi / PERIOD
SAMPLES = 512
X = np.arange(SAMPLES) * PERIOD / SAMPLES
HALF = 15                      # orders -HALF..HALF are kept


def check_symbolic():
    """Covariant curl law for a sample 3D field, then the first-order system."""
    u, v, z, x, y = sp.symbols("u v z x y", real=True)
    a = sp.Function("a")(u)
    field = sp.Matrix([sp.sin(x) * y**2 + z * y, x * y * z + sp.cos(y),
                       sp.exp(x) * y + z * x])

    def curl(w, q):
        return sp.Matrix([sp.diff(w[2], q[1]) - sp.diff(w[1], q[2]),
                          sp.diff(w[0], q[2]) - sp.diff(w[2], q[0]),
                          sp.diff(w[1], q[0]) - sp.diff(w[0], q[1])])

    on_surface = {x: u, y: v + a}
    jac = sp.Matrix([u, v + a, z]).jacobian(sp.Matrix([u, v, z]))
    metric = jac.T * jac
    det = sp.simplify(metric.det())
    assert det == 1
    left = curl(jac.T * field.subs(on_surface), (u, v, z))
    cartesian_curl = curl(field, (x, y, z)).subs(on_surface)
    right = sp.sqrt(det) * metric.inv() * jac.T * cartesian_curl
    for entry in left - right:
        assert sp.simplify(sp.expand(sp.simplify(entry))) == 0

    al, be = sp.symbols("alpha beta")
    slope = sp.diff(a, u)
    c, s = 1 / (1 + slope**2), slope / (1 + slope**2)
    wave = sp.exp(sp.I * (al * u + be * (v + a)))
    g = sp.I * (be - slope * al) * wave        # from Cartesian derivatives
    first = sp.diff(wave, v) - s * sp.diff(wave, u) - c * g
    second = (sp.diff(g, v) + (al**2 + be**2) * wave
              + sp.diff(c * sp.diff(wave, u), u) - sp.diff(s * g, u))
    assert sp.simplify(sp.expand(first / wave)) == 0
    assert sp.simplify(sp.expand(second / wave)) == 0


def profile(depth, cos2=0.0, sin2=0.0):
    """Heights (nm) and slopes; cos2, sin2 are second-harmonic amplitudes."""
    p = KG * X
    height = depth / 2 * np.cos(p) + cos2 * np.cos(2 * p) + sin2 * np.sin(2 * p)
    slope = KG * (-depth / 2 * np.sin(p) - 2 * cos2 * np.sin(2 * p)
                  + 2 * sin2 * np.cos(2 * p))
    return height, slope


def order_data(angle, half):
    orders = np.arange(-half, half + 1)
    return orders, np.sin(np.radians(angle)) + orders * WAVELENGTH / PERIOD


def normal_wavenumber(eps, alpha):
    return np.sqrt(eps - alpha**2 + 0j)


def toeplitz_of(samples, orders):
    coefficients = np.fft.fft(samples) / len(samples)
    return coefficients[orders[:, None] - orders[None, :]]


def chandezon_matrix(slope, orders, alpha, eps):
    c = toeplitz_of(1 / (1 + slope**2), orders)
    d = toeplitz_of(slope / (1 + slope**2), orders)
    al = np.diag(alpha)
    return np.block([[d @ al, c],
                     [eps * np.eye(len(alpha)) - al @ c @ al, al @ d]])


def plane_wave_on_surface(height, slope, orders, alpha, m, beta):
    """Fourier coefficients of (F, G) for exp(i alpha_m x + i beta y), v = 0."""
    alpha_m = alpha[m - orders[0]]
    f = np.exp(1j * beta * K0 * height)
    g = (beta - slope * alpha_m) * f
    pick = orders - m
    return np.concatenate([np.fft.fft(f)[pick], np.fft.fft(g)[pick]]) / SAMPLES


def half_modes(matrix, upward):
    lam, vec = np.linalg.eig(matrix)
    is_up = np.where(np.abs(lam.imag) > 1e-7, lam.imag > 0, lam.real > 0)
    chosen = is_up if upward else ~is_up
    assert chosen.sum() == len(lam) // 2
    return lam[chosen], vec[:, chosen]


def diffraction(pol, depth=DEPTH, angle=ANGLE, index=INDEX, half=HALF,
                cos2=0.0, film=0.0, film_index=1.46):
    """Efficiencies of reflected orders and total transmission.

    Valid only if no two propagating orders in air share the same beta_m.
    """
    height, slope = profile(depth, cos2)
    orders, alpha = order_data(angle, half)
    n, eps, cosine = len(orders), index**2, np.cos(np.radians(angle))
    lam_up, up = half_modes(chandezon_matrix(slope, orders, alpha, 1.0), True)
    _, down = half_modes(chandezon_matrix(slope, orders, alpha, eps), False)
    down = down.astype(complex)
    if pol == "TM":
        down[n:] /= eps
    if film > 0:
        eps_film = film_index**2
        scale = eps_film if pol == "TM" else 1.0
        layer = chandezon_matrix(slope, orders, alpha, eps_film)
        down[n:] *= scale
        down = expm(1j * K0 * film * layer) @ down
        down[n:] /= scale
    incident = plane_wave_on_surface(height, slope, orders, alpha, 0, -cosine)
    amplitudes = np.linalg.solve(np.hstack([up, -down]), -incident)
    result = {}
    for m, al in zip(orders, alpha):
        if abs(al) < 1:
            j = np.argmin(np.abs(lam_up - np.sqrt(1 - al**2)))
            flux = np.vdot(up[:n, j], up[n:, j]).real
            result[int(m)] = abs(amplitudes[j])**2 * flux / cosine
    below = down @ amplitudes[n:]
    result["T"] = -np.vdot(below[:n], below[n:]).real / cosine
    return result


def boundary_matching(pol, half=15):
    """Least-squares matching of Cartesian plane waves on the interface."""
    height, slope = profile(DEPTH)
    orders, alpha = order_data(ANGLE, half)
    eps, cosine = INDEX**2, np.cos(np.radians(ANGLE))
    b_air, b_sub = normal_wavenumber(1, alpha), normal_wavenumber(eps, alpha)
    xx, hh, ss = K0 * X[:, None], K0 * height[:, None], slope[:, None]
    refl = np.exp(1j * (alpha * xx + b_air * hh))
    trans = np.exp(1j * (alpha * xx - b_sub * hh))
    weight = 1 / eps if pol == "TM" else 1.0
    system = np.block([[refl, -trans],
                       [(b_air - ss * alpha) * refl,
                        weight * (b_sub + ss * alpha) * trans]])
    inc = np.exp(1j * (alpha[half] * xx - cosine * hh))[:, 0]
    rhs = -np.concatenate([inc, (-cosine - slope * alpha[half]) * inc])
    r = np.linalg.lstsq(system, rhs, rcond=None)[0][:len(orders)]
    power = np.abs(r)**2 * b_air.real / cosine
    return {0: power[half], -1: power[half - 1]}


def sliced_te(half=14, slices=120):
    """TE reflection by integrating the Cartesian wave equation in y."""
    orders, alpha = order_data(ANGLE, half)
    n, eps, cosine = len(orders), INDEX**2, np.cos(np.radians(ANGLE))
    b_air, b_sub = normal_wavenumber(1, alpha), normal_wavenumber(eps, alpha)
    difference = orders[:, None] - orders[None, :]
    identity, zero = np.eye(n), np.zeros((n, n))
    state = np.vstack([identity, np.diag(-1j * b_sub)])
    for j in range(slices):
        relative_height = -1 + (2 * j + 1) / slices
        fill = np.arccos(relative_height) / np.pi
        permittivity = identity + (eps - 1) * fill * np.sinc(difference * fill)
        step = np.block([[zero, identity],
                         [np.diag(alpha**2) - permittivity, zero]])
        state = expm(step * K0 * DEPTH / slices) @ state
    above = np.vstack([identity, np.diag(1j * b_air)])
    rhs = np.zeros(2 * n, complex)
    rhs[half], rhs[n + half] = 1, -1j * cosine
    r = np.linalg.solve(np.hstack([state, -above]), rhs)[n:]
    power = np.abs(r)**2 * b_air.real / cosine
    return {0: power[half], -1: power[half - 1]}


def flat_reflectance(pol, film):
    """Fresnel and thin-film formula for a flat surface."""
    eps = np.array([1.0, 1.46**2, INDEX**2])
    b = normal_wavenumber(eps, np.sin(np.radians(ANGLE)))
    p = b / eps if pol == "TM" else b
    r01, r12 = (p[0] - p[1]) / (p[0] + p[1]), (p[1] - p[2]) / (p[1] + p[2])
    phase = np.exp(2j * b[1] * K0 * film)
    return abs((r01 + r12 * phase) / (1 + r01 * r12 * phase))**2


check_symbolic()
orders, alpha = order_data(ANGLE, HALF)
height, slope = profile(DEPTH)
print(f"period {PERIOD:.0f} nm, depth {DEPTH:.0f} nm")
print(f"wavelength {WAVELENGTH:.0f} nm, incidence {ANGLE:.0f} deg")
print(f"silicon index (lossless model) {INDEX:.2f}")
print(f"largest slope {np.max(np.abs(slope)):.4f}")
c_hat = np.fft.fft(1 / (1 + slope**2)) / SAMPLES
d_hat = np.fft.fft(slope / (1 + slope**2)) / SAMPLES
assert abs(c_hat[0] - 1 / np.sqrt(1 + (KG * DEPTH / 2)**2)) < 1e-12
print(f"c coefficients n=0: {c_hat[0].real:.5f}, n=2: {c_hat[2].real:.5f}")
print(f"s coefficient n=1: {d_hat[1].imag:.5f} i")
print(f"orders kept -{HALF}..{HALF}, matrix size {2 * len(orders)}")

# Spectrum and eigenvectors against plane waves sampled on the surface
eps_si = INDEX**2
lam, vec = np.linalg.eig(chandezon_matrix(slope, orders, alpha, eps_si))
print("silicon: order, alpha/k0, beta/k0, numerical lambda/k0")
propagating = [int(m) for m, al in zip(orders, alpha) if abs(al) < INDEX]
for m in propagating:
    beta = np.sqrt(eps_si - alpha[m + HALF]**2)
    j = np.argmin(np.abs(lam - beta))
    assert abs(lam[j] - beta) < 1e-7
    exact = plane_wave_on_surface(height, slope, orders, alpha, m, beta)
    fitted = vec[:, j] * np.vdot(vec[:, j], exact)
    assert np.linalg.norm(fitted - exact) < 1e-5 * np.linalg.norm(exact)
    n = len(orders)
    assert abs(np.vdot(exact[:n], exact[n:]) - beta) < 1e-6
    print(f"  {m:3d} {alpha[m + HALF]:9.5f} {beta:9.6f} {lam[j].real:9.6f}")

skew_slope = profile(DEPTH, sin2=10.0)[1]
lam_skew = np.linalg.eigvals(chandezon_matrix(skew_slope, orders, alpha, eps_si))
for m in propagating:
    for sign in (1, -1):
        target = sign * np.sqrt(eps_si - alpha[m + HALF]**2)
        assert np.min(np.abs(lam_skew - target)) < 1e-6

errors = []
for half in (5, 8, 11):
    o, al = order_data(ANGLE, half)
    values = np.linalg.eigvals(chandezon_matrix(slope, o, al, eps_si))
    errors.append(max(np.min(np.abs(values - np.sqrt(eps_si - q**2)))
                      for q in al if abs(q) < INDEX))
    print(f"orders +-{half}: worst propagating error {errors[-1]:.1e} k0")
assert errors[-1] < errors[0]

lam_air, _ = half_modes(chandezon_matrix(slope, orders, alpha, 1.0), True)
beta_air = normal_wavenumber(1, alpha)
matched = sum(np.min(np.abs(lam_air - b)) < 1e-6 for b in beta_air)
assert 2 < matched < len(orders)
print(f"air: {matched} of {len(orders)} beta_m found to 1e-6 k0")

# Flat limits, with and without a film
for pol in ("TE", "TM"):
    for film in (0.0, 20.0):
        computed = diffraction(pol, depth=0.0, film=film)[0]
        assert abs(computed - flat_reflectance(pol, film)) < 1e-8

# Efficiencies against Cartesian methods
base, sensitivity = {}, {}
for pol in ("TE", "TM"):
    base[pol] = diffraction(pol)
    finer = diffraction(pol, half=20)
    matching = boundary_matching(pol)
    for m in (0, -1):
        assert abs(base[pol][m] - finer[m]) < 1e-5
        assert abs(base[pol][m] - matching[m]) < 5e-4
    total = sum(base[pol].values())
    assert abs(total - 1) < 1e-6
    sensitivity[pol] = (diffraction(pol, depth=DEPTH + 1)[0]
                        - diffraction(pol, depth=DEPTH - 1)[0]) / 2
    flat = flat_reflectance(pol, 0.0)
    guess = flat * j0(K0 * DEPTH * np.cos(np.radians(ANGLE)))**2
    print(f"{pol}: R0 {base[pol][0]:.5f}, R-1 {base[pol][-1]:.5f}, "
          f"T {base[pol]['T']:.5f}")
    print(f"  boundary matching: R0 {matching[0]:.5f}, R-1 {matching[-1]:.5f}")
    print(f"  flat surface R {flat:.5f}, phase-grating guess R0 {guess:.5f}")
    print(f"  dR0/d(depth) {sensitivity[pol]:.3e} per nm")
sliced = sliced_te()
for m in (0, -1):
    assert abs(sliced[m] - base["TE"][m]) < 3e-3
print(f"TE sliced integration: R0 {sliced[0]:.5f}, R-1 {sliced[-1]:.5f}")

# Size of neglected effects; rough typical inputs
KAPPA, OXIDE, HARMONIC, CONE = 0.02, 2.0, 1.0, 1.0
DNDT, HEATING, ROUGHNESS = 3e-4, 10.0, 1.0
print(f"absorption length {WAVELENGTH / (4 * np.pi * KAPPA) / 1000:.2f} um")
print("neglected effect (cone: only tilts in the plane of incidence): change of R0, apparent depth error in nm")


def changes(pol):
    r0 = base[pol][0]
    cone = (diffraction(pol, angle=ANGLE + CONE)[0]
            + diffraction(pol, angle=ANGLE - CONE)[0]) / 2
    damping = np.exp(-(2 * K0 * ROUGHNESS * np.cos(np.radians(ANGLE)))**2)
    return {
        f"absorption, kappa {KAPPA}":
            diffraction(pol, index=INDEX + 1j * KAPPA)[0] - r0,
        f"oxide {OXIDE:.0f} nm, index 1.46":
            diffraction(pol, film=OXIDE)[0] - r0,
        f"2nd harmonic {HARMONIC:.0f} nm":
            diffraction(pol, cos2=HARMONIC)[0] - r0,
        f"cone, mean of +-{CONE:.0f} deg": cone - r0,
        f"heating {HEATING:.0f} K, dn/dT {DNDT:.0e}/K":
            diffraction(pol, index=INDEX + DNDT * HEATING)[0] - r0,
        f"roughness {ROUGHNESS:.0f} nm rms (flat estimate, slow height variations only)":
            r0 * (damping - 1),
    }


for pol in ("TE", "TM"):
    for name, change in changes(pol).items():
        print(f"  {pol} {name}: {change:+.1e}, "
              f"{change / sensitivity[pol]:+.2f} nm")

print("all tests passed")
```

Printed output:

```
period 600 nm, depth 80 nm
wavelength 633 nm, incidence 25 deg
silicon index (lossless model) 3.88
largest slope 0.4189
c coefficients n=0: 0.92235, n=2: 0.03726
s coefficient n=1: 0.18537 i
orders kept -15..15, matrix size 62
silicon: order, alpha/k0, beta/k0, numerical lambda/k0
   -4  -3.79738  0.796424  0.796424
   -3  -2.74238  2.744766  2.744766
   -2  -1.68738  3.493872  3.493872
   -1  -0.63238  3.828119  3.828119
    0   0.42262  3.856915  3.856915
    1   1.47762  3.587624  3.587624
    2   2.53262  2.939429  2.939429
    3   3.58762  1.477632  1.477632
orders +-5: worst propagating error 7.7e-03 k0
orders +-8: worst propagating error 7.7e-09 k0
orders +-11: worst propagating error 9.5e-15 k0
air: 15 of 31 beta_m found to 1e-6 k0
TE: R0 0.33060, R-1 0.04044, T 0.62896
  boundary matching: R0 0.33060, R-1 0.04044
  flat surface R 0.38373, phase-grating guess R0 0.29355
  dR0/d(depth) -1.199e-03 per nm
TM: R0 0.21147, R-1 0.08940, T 0.69914
  boundary matching: R0 0.21147, R-1 0.08940
  flat surface R 0.31274, phase-grating guess R0 0.23925
  dR0/d(depth) -2.174e-03 per nm
TE sliced integration: R0 0.33056, R-1 0.04046
absorption length 2.52 um
neglected effect (cone: only tilts in the plane of incidence): change of R0, apparent depth error in nm
  TE absorption, kappa 0.02: +4.1e-06, -0.00 nm
  TE oxide 2 nm, index 1.46: -1.3e-04, +0.11 nm
  TE 2nd harmonic 1 nm: -9.3e-04, +0.78 nm
  TE cone, mean of +-1 deg: +8.3e-05, -0.07 nm
  TE heating 10 K, dn/dT 3e-04/K: +2.7e-04, -0.22 nm
  TE roughness 1 nm rms (flat estimate, slow height variations only): -1.1e-04, +0.09 nm
  TM absorption, kappa 0.02: -1.6e-05, +0.01 nm
  TM oxide 2 nm, index 1.46: -2.4e-04, +0.11 nm
  TM 2nd harmonic 1 nm: +3.2e-04, -0.15 nm
  TM cone, mean of +-1 deg: -6.8e-05, +0.03 nm
  TM heating 10 K, dn/dT 3e-04/K: +2.0e-04, -0.09 nm
  TM roughness 1 nm rms (flat estimate, slow height variations only): -6.8e-05, +0.03 nm
all tests passed
```
